Comment on reaction heat and the temperature of silica deposition

The manuscript under review proposes to grow silica films at 300 K by exposing a hydroxylated surface alternately to SiCl₄ and water vapour, with no catalyst. Its argument has three steps. First, the overall reaction

SiCl₄(g) + 2 H₂O(g) → SiO₂(s) + 4 HCl(g)

releases roughly 140 kJ per mole of SiO₂. Second, a reaction so strongly downhill must run by itself. Third, the heat released by the first molecules to react will help the later ones over any remaining obstacle. The authors conclude that the hot reactors used for this chemistry are a matter of habit.

The first step is acceptable as a rough figure. The question is whether the second and third follow from it: does the reaction energy tell us how much film grows in a pulse of given length at 300 K?

**What the reaction energy does determine**

The overall equation is not an event on the surface. With an asterisk for a surface group, a simple growth sequence is

OH* + SiCl₄ → OSiCl₃* + HCl

OSiCl₃* + 3 H₂O → OSi(OH)₃* + 3 HCl

OSi(OH)₃* → SiO₂ + OH* + H₂O.

Adding the three lines cancels OSiCl₃*, OSi(OH)₃*, one OH* and one H₂O, and leaves the overall reaction. Four Si–Cl bonds have been exchanged for Si–O bonds, so the average enthalpy per exchange, with the condensation step counted in, is −140/4 = −35 kJ/mol. This is an average. A negative sum does not prove that each step is favourable.

Nor is enthalpy the right criterion at constant temperature and pressure. That is the Gibbs energy, ΔG = ΔH − TΔS. Three moles of gas become four, and I take the rough value ΔS = +80 J/(mol K). With ΔH and ΔS treated as independent of temperature,

ΔG(300 K) = −140 − 300 × 0.080 = −164 kJ/mol

ΔG(600 K) = −140 − 600 × 0.080 = −188 kJ/mol.

The equilibrium constant K, with gas pressures measured relative to the standard pressure, follows from

ln K = −ΔG/(RT) = −ΔH/(RT) + ΔS/R.

With these round inputs it is about 10^28.6 at 300 K and 10^16.4 at 600 K. The exponent is only as good as ΔH: at 300 K every 6 kJ/mol is one power of ten, and tabulated values for quartz or glassy silica give ΔH between about −139 and −126 kJ/mol, or K between about 10^28.5 and 10^26.5. Although ΔG is more negative at 600 K, K is smaller, because ΔG is divided by RT. Differentiating the last expression gives

d ln K/dT = ΔH/(RT²),

which is negative for a reaction that releases heat. If K decided the matter, the best reactor would be the coldest one. Taken as a guide to speed, K would recommend 100 K over 300 K, while ΔG would recommend 600 K over both. Neither quantity measures speed.

**Why the equilibrium constant is silent about speed**

For a single reversible step with forward and reverse rate constants k_f and k_r, equilibrium means equal traffic in both directions, so

k_f/k_r = K.

Multiplying both constants by the same number leaves K unchanged. Thermochemistry fixes the ratio but does not determine the common factor.

A simple model shows what does set that factor. Let a reaction coordinate x diffuse, with diffusion constant D, in an energy profile U(x), measured in units of k_BT. The reactant well lies at x = −1, the product well at x = +1, and a barrier at x = 0 separates them. The steady current j belonging to a probability density ρ is

j = −D e^(−U) d(e^U ρ)/dx.

Multiply by e^U and integrate from the reactant minimum to the product minimum, where arriving systems are removed, so that ρ = 0 there:

j ∫ e^U dx = D (e^U ρ) at the reactant minimum.

If the barrier is high, the reactant well stays in internal equilibrium. For one system in it, ρ = e^(−U)/Z_r, where Z_r is the integral of e^(−U) over that well. The right-hand side is then D/Z_r, and the current is the rate constant:

k_f = D/(Z_r ∫ e^U dx).

The same argument run backwards gives k_r = D/(Z_p ∫ e^U dx), with Z_p for the product well. The barrier integral cancels from the ratio, and K = Z_p/Z_r. The barrier thus controls both rates and is absent from K, while the depth of the product well controls K and does not enter k_f, except through the shape of the far side of the barrier.

For numbers I used cosine-shaped wells and a barrier of 12 k_BT above the reactant minimum, and obtained the rates from mean first-passage times on a grid. Lowering the product minimum from 4 to 10 k_BT below the reactant minimum, with the barrier height held fixed, multiplies K by 342 and k_f by only 1.08. The small change in k_f arises because the far side of the barrier becomes steeper, which reduces ∫ e^U dx a little. If instead the barrier region is lowered by 4 k_BT and the wells are left almost untouched, k_f rises 36.0 times and k_r 36.3 times, while K changes by less than 1 %. This is how a catalyst acts.

Reaction energy does constrain barriers in one direction. Along one path, the forward barrier equals the reverse barrier plus the reaction energy. A step that climbs by some energy must therefore have a barrier at least that high. For a step that descends, the same relation says only that the reverse barrier is the larger one. The forward barrier may be small or large.

**The rate that the manuscript needs**

What matters is the fraction of surface sites converted during a pulse. I assume that gas and surface share one temperature T, and that a molecule can react on impact if its kinetic energy along the surface normal exceeds a barrier E per mole. A factor p accounts for unsuitable orientations.

The gas has number density n = P/(k_BT), where P is the pressure. Its normal velocities v follow the distribution √(m/(2πk_BT)) exp(−mv²/(2k_BT)), where m is the molecular mass. Fast molecules arrive more often, so the arriving flux carries an extra factor v. The flux with v above a threshold v₀ is

n √(m/(2πk_BT)) ∫ v exp(−mv²/(2k_BT)) dv, from v₀ to ∞.

The integral equals (k_BT/m) exp(−mv₀²/(2k_BT)). Setting mv₀²/2 equal to the barrier per molecule turns the exponential into exp(−E/(RT)). The prefactor is n√(k_BT/(2πm)), and inserting n gives

J = P/√(2πmk_BT)

for the total flux and J exp(−E/(RT)) for its energetic part. If each site offers a target area a, its conversion rate is

k = p a J exp(−E/(RT)).

The unconverted fraction u obeys du/dt = −ku. Starting from u = 1, it is exp(−kt) after a time t, and the converted fraction is

θ = 1 − exp(−kt).

The enthalpy of the overall reaction appears nowhere in this expression.

**Both half-reactions must work**

Let θ_A be the fraction of OH sites converted by an SiCl₄ pulse and θ_B the fraction of chlorinated sites converted back by a water pulse. I treat the three chlorines of a site as one unit and assume that condensation keeps up. If a fraction y of sites carries OH before the SiCl₄ pulse, then y(1 − θ_A) still does afterwards, and 1 − y(1 − θ_A) carries chlorine. Once the cycles repeat, the water pulse must restore y:

y = y(1 − θ_A) + θ_B[1 − y(1 − θ_A)].

Collecting the terms in y gives

y[1 − (1 − θ_A)(1 − θ_B)] = θ_B, so y = θ_B/(θ_A + θ_B − θ_Aθ_B).

The growth per cycle, relative to a fully saturated cycle, is g = yθ_A. Taking its inverse,

1/g = 1/θ_A + 1/θ_B − 1.

If water converts every site, g = θ_A. If water converts few sites and SiCl₄ converts all, g = θ_B. The poorer half-reaction sets the limit, however favourable the sum of the two may be.

**Numbers for the proposed process**

I take round parameters in the regime of the uncatalysed process: E = 90 kJ/mol for both half-reactions, p = 0.1, a = 0.2 nm², and pulses of 10 Torr lasting 100 s. The barrier is an input here. The calculation shows what such a barrier implies and does not predict it.

At 600 K the SiCl₄ flux (molar mass 169.9 g/mol) is 1.1 × 10⁷ per nm² per second, so a site is hit 2.2 × 10⁶ times per second. The energetic fraction is 1.46 × 10⁻⁸. Hence

k = 0.1 × 2.2 × 10⁶ × 1.46 × 10⁻⁸ ≈ 3.2 × 10⁻³ per second,

kt ≈ 0.32, and θ_A ≈ 0.28. Water is lighter, arrives about three times as often at equal pressure, and reaches θ_B ≈ 0.63. Then 1/g = 1/0.275 + 1/0.628 − 1 ≈ 4.2, or g ≈ 0.24.

For the thickness I take 3 active sites per nm², each adding one SiO₂ unit per saturated cycle. At a density of 2.2 g/cm³ and a molar mass of 60.08 g/mol, this makes 0.136 nm per cycle. Once the cycles repeat, which at 400 K takes thousands of cycles from a fully hydroxylated surface, the model gives:

400 K: g ≈ 4 × 10⁻⁵, growth 5 × 10⁻⁶ nm per cycle
500 K: g ≈ 0.007, growth 0.001 nm per cycle
600 K: g ≈ 0.24, growth 0.03 nm per cycle
700 K: g ≈ 0.98, growth 0.13 nm per cycle

At 300 K the energetic fraction is 2.1 × 10⁻¹⁶ and k is 6.7 × 10⁻¹¹ per second. One pulse converts about 7 sites in 10⁹. To convert 95 % of the sites, kt must reach ln(1/0.05) = 3.0, which takes

3.0/(6.65 × 10⁻¹¹) ≈ 4.5 × 10¹⁰ s,

or about 1400 years. At this same temperature K is about 10^28.6. The two statements do not conflict: one concerns the final state and the other the time needed to approach it. The 300 K figures carry the barrier of the hot, dry process down to room temperature. This is doubtful for the water pulse: 10 Torr is about 38 % of the saturation pressure of water at 300 K, where a hydroxylated surface can hold an adsorbed layer, while at 600 K it holds very little. Adsorbed water can relay the proton and open a path with a different barrier, which the impact model leaves out. That would again be a matter of barriers, to be measured, and not a consequence of ΔH.

**Which temperature is needed, and how firm it is**

For a required coverage θ, set kt = ln(1/(1 − θ)), insert k, and take the logarithm:

E/(RT*) = ln X, with X = p a J(T*) t/ln(1/(1 − θ)),

T* = E/(R ln X).

Since J varies only as 1/√T, a few rounds of iteration suffice. For 95 % SiCl₄ coverage the result is T* = 688 K (414 °C). As a check on the size, X is about 7 × 10⁶ there, ln X ≈ 15.7, and 90 000/(8.314 × 15.7) ≈ 690 K.

With the pulse, the orientation factor and ΔH all held fixed, T* depends on the barrier as follows:

40 kJ/mol: 298 K
60 kJ/mol: 452 K
80 kJ/mol: 609 K
100 kJ/mol: 767 K

One reaction enthalpy is thus compatible with growth at room temperature and with growth that needs nearly 800 K.

There is no sharp threshold either. The relation 1/T* = (R/E) ln X shows that exposure enters through a logarithm. A pulse of 1000 s lowers T* to 598 K, and one of 10 s raises it to 810 K. A tenfold change in p has the same effect, because p and t enter as a product. A quoted minimum temperature therefore means little without the pressure, the pulse time and the coverage demanded.

The same relation can be solved for the barrier that would make the 300 K proposal work with the stated pulse: E = RT ln X ≈ 40 kJ/mol, if p stays at 0.1. A catalyst must offer a path with an effective barrier of about this size or less, and must do so for the water step as well. It need not, and cannot, change the overall ΔG.

**The released heat**

The third step of the argument fails on order of events and on size. A molecule releases its reaction energy after it has crossed the barrier, so the heat cannot help that molecule over that barrier. Could it help the next one? A full saturated cycle releases

3 × 10¹⁸ m⁻² × 140 000 J/mol/(6.02 × 10²³ mol⁻¹) ≈ 0.70 J/m².

A silicon wafer 0.7 mm thick, with a rough heat capacity of 2 × 10⁶ J/(m³ K), stores 1400 J/m² per kelvin. Even if all the heat arrived at once and none escaped, the wafer would warm by 0.5 mK.

Local heating is stronger but brief. A spot of size r = 1 nm cools in a time of order r²/κ, where κ is the thermal diffusivity. With a rough κ = 10⁻⁶ m²/s this is 10⁻¹² s. Near T* a neighbouring site receives about 2 × 10⁻⁶ hits in that time, so the spot is almost certainly cold before another molecule arrives. This estimate does not cover a molecule already adsorbed next to the event, which the impact model leaves out.

**When thermochemistry does decide**

The authors could reply that reaction energy must matter somewhere. It does, as a possible veto. Let HCl at pressure P_HCl drive the SiCl₄ step backwards. With K_A the equilibrium constant of that step,

dθ/dt = k(1 − θ) − k_b θ, k_b = k P_HCl/(K_A P).

The second relation ensures that the two directions balance at equilibrium. Setting dθ/dt = 0 gives the highest coverage that can be reached from a bare start:

θ_eq = k/(k + k_b) = 1/[1 + P_HCl/(K_A P)].

The rate constant k has cancelled. If K_A P is much smaller than P_HCl, the coverage stays low however long the pulse and however good the catalyst. A favourable balance is needed to reach high coverage, but it does not supply the speed.

To see how this limit works in the example, I give the SiCl₄ step trial values: the average enthalpy of −35 kJ/mol and an entropy of −50 J/(mol K). Neither is a measured value for this step. At T* the two contributions nearly cancel and K_A ≈ 1.1. If one HCl per site from 0.1 m² of surface stays in a volume of 1 litre, its pressure is 0.021 Torr, against 10 Torr of SiCl₄. Then θ_eq = 0.998, and the coverage after the pulse falls only from 0.9500 to 0.9485. With these values, a step whose standard Gibbs energy is close to zero still goes nearly to completion, because its product is dilute. Much more surface in the same volume, as in a porous powder, would release more HCl and lower this limit.

**Tunnelling**

Exchange moves a proton from oxygen to chlorine, and protons tunnel. For a parabolic barrier the quantum transmission at energy ε relative to the top is 1/(1 + exp(−2πε/(ħω))), where ω is the magnitude of the imaginary frequency. Averaging over thermal energies, with w = ħω/(k_BT) and e = ε/(k_BT), multiplies the classical rate by

∫ e^(−e)/(1 + e^(−2πe/w)) de = (w/2)/sin(w/2), for w < 2π.

The substitution z = e^(−2πe/w) turns this into b times the standard integral ∫ z^(b−1)/(1 + z) dz = π/sin(πb), taken from 0 to ∞, with b = w/(2π). For a rough wavenumber of 1000 cm⁻¹ the factor is 1.2 at T* and 3.5 at 300 K. The formula fails as w approaches 2π, which at 300 K happens near 1310 cm⁻¹, because a parabola has no bottom. For a sharper barrier its finite height must be kept. A smooth barrier of the form V/cosh²(x/L), 90 kJ/mol high and with a wavenumber of 2000 cm⁻¹ at its top, gives a factor of about 10³ at 300 K, and about 10⁶ if the wavenumber is 3000 cm⁻¹. Tunnelling can therefore matter at that temperature, but the proposal needs a factor of 4.5 × 10⁸ to fit its 100 s pulse.

**Comparison with real reactors**

Uncatalysed deposition from SiCl₄ and water is known to need roughly 600 K or more together with large exposures, whereas amine catalysts such as pyridine allow growth near room temperature. The model falls in the same range because its barrier was chosen in that regime. Its exposure of 1000 Torr s per pulse is large: at the same pressure, a pulse of 1 s would supply only 10 Torr s. Besides the barrier, the orientation factor is uncertain: moving p between 0.01 and 1 shifts T* between 810 and 598 K. It may be smaller still. If SiCl₄ trades its rotation and sideways motion for five soft modes of 30 to 60 cm⁻¹ at a tight transition state, p near T* is about 10⁻³ to 3 × 10⁻⁵. A smaller p must be paired with a lower barrier to give the same T*: p = 10⁻⁴ goes with E ≈ 50 kJ/mol, and the wait at 300 K then shrinks from 1400 years to about 70 days, still far longer than a 100 s pulse. Real surfaces also lose OH groups on heating. A fall from 3 to 2 sites per nm² would cut the saturated growth from 0.136 to 0.091 nm per cycle, while T* would stay put if a, p and E did. Treating three chlorines as one unit is a further simplification. If each is replaced independently with probability θ_B, one water pulse at T* removes all three from 99.97 % of sites. If they instead share the rate of one site equally, the figure is about 87 %. At 600 K even the first assumption clears only about 25 % of sites in one pulse, against the 63 % used above. If all three must be replaced before a site can take up SiCl₄ again, the growth values at and below 600 K are too high for the chosen barrier. If one OH is enough, they may be too low: the first assumption then makes about 95 % of fully chlorinated sites reactive in one pulse at 600 K.

**What the authors should supply**

The proposal needs a measured or calculated barrier for each half-reaction, together with the prefactor, which in this model means the product pa. For the SiCl₄ step, short pulses on a fully hydroxylated surface would do. When kt is small, θ ≈ kt. For pulses of equal length and equal pressure, J varies as 1/√T and t is constant, so

ln(θ√T) = constant − E/(RT).

A plot of the left side against 1/T has slope −E/R if a single activated step controls the uptake and p does not vary with temperature. The constant then contains pa. A curved plot would signal that these conditions fail, and the value of T* would then have to be measured directly. A straight plot does not prove that they hold: if p varied as 1/T², the slope between 450 and 600 K would give a barrier about 9 kJ/mol too low, with hardly any visible curvature. A more accurate value of the reaction enthalpy would not settle the question.
